# Divacancy Binding in fcc Second-Moment and Pair Models: a numerical check

```python
"""Unrelaxed nearest-neighbour divacancy binding in an fcc second-moment model.

Result under test, for the atomic energy e(Z) = -a*sqrt(Z) + b*Z:
    E_b = 2*E_1 - E_2 = a*(6*sqrt(12) - 10*sqrt(11) + 4*sqrt(10)) - 2*b
Z    number of nearest neighbours
a, b band scale and half the repulsive energy of one bond (eV)
p, q decay exponents of repulsion and hopping, distances in units of d
d    nearest-neighbour distance of the perfect crystal
E_1, E_2  formation energies of a vacancy and a divacancy; E_b > 0 attracts
The formulas are compared with explicit sums over periodic supercells.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar


def build_cell(cells):
    """Integer fcc sites (unit: half a cubic edge) and squared distances."""
    side = 2 * cells
    sites = np.array([(x, y, z) for x in range(side) for y in range(side)
                      for z in range(side) if (x + y + z) % 2 == 0])
    delta = sites[:, None, :] - sites[None, :, :]
    delta = delta - side * np.rint(delta / side).astype(int)
    return sites, (delta ** 2).sum(axis=2)


def calibrate(cohesive, p, q, shells=1):
    """Scales a, b giving the cohesive energy and equilibrium at spacing d."""
    number = np.array([12, 6, 24, 12])[:shells]
    radius = np.sqrt(np.arange(1, shells + 1))
    repulsion = number * np.exp(-p * (radius - 1))
    hopping = number * np.exp(-2 * q * (radius - 1))
    root = np.sqrt(hopping.sum())
    ratio = q * (hopping @ radius) / (p * (repulsion @ radius) * root)
    a = cohesive / (root - ratio * repulsion.sum())
    return a, ratio * a


def cell_energy(dist2, removed, a, b, p, q, shells=1, stretch=1.0):
    """Total energy by explicit summation over all remaining atoms."""
    keep = np.setdiff1d(np.arange(len(dist2)), removed)
    part = dist2[np.ix_(keep, keep)]
    linked = (part > 0) & (part <= 2 * shells)
    radius = stretch * np.sqrt(part / 2)
    repulsion = (np.exp(-p * (radius - 1)) * linked).sum()
    hopping = (np.exp(-2 * q * (radius - 1)) * linked).sum(axis=1)
    return b * repulsion - a * np.sqrt(hopping).sum()


def formation(dist2, removed, *model, **options):
    total = len(dist2)
    perfect = cell_energy(dist2, [], *model, **options)
    defect = cell_energy(dist2, removed, *model, **options)
    return defect - (total - len(removed)) / total * perfect


def binding(dist2, first, second, *model, **options):
    single = formation(dist2, [first], *model, **options)
    return 2 * single - formation(dist2, [first, second], *model, **options)


def relax(sites, dist2, cells, removed, cohesive, a, b, p, q):
    """Relax atoms at fixed volume; return formation energy, displacement."""
    keep = np.setdiff1d(np.arange(len(sites)), removed)
    start = sites[keep] / np.sqrt(2)
    box = 2 * cells / np.sqrt(2)
    left, right = np.where(np.triu(dist2[np.ix_(keep, keep)] == 2))
    count = len(keep)

    def energy_gradient(flat):
        shift = flat.reshape(-1, 3)
        position = start + shift
        vector = position[left] - position[right]
        vector -= box * np.rint(vector / box)
        radius = np.sqrt((vector ** 2).sum(axis=1))
        repulsion = np.exp(-p * (radius - 1))
        hopping = np.exp(-2 * q * (radius - 1))
        root = np.sqrt(np.bincount(left, hopping, count)
                       + np.bincount(right, hopping, count))
        energy = 2 * b * repulsion.sum() + (cohesive - a * root).sum()
        slope = (-2 * p * b * repulsion
                 + a * q * hopping * (1 / root[left] + 1 / root[right]))
        force = vector * (slope / radius)[:, None]
        gradient = np.column_stack([
            np.bincount(left, force[:, k], count)
            - np.bincount(right, force[:, k], count) for k in range(3)])
        return energy, gradient.ravel()

    random = np.random.default_rng(3)
    guess = 0.003 * random.standard_normal(3 * count)
    direction = random.standard_normal(3 * count)
    direction /= np.linalg.norm(direction)
    step = 1e-4
    numeric = (energy_gradient(guess + step * direction)[0]
               - energy_gradient(guess - step * direction)[0]) / (2 * step)
    assert abs(numeric - energy_gradient(guess)[1] @ direction) < 1e-5
    found = minimize(energy_gradient, guess, jac=True, method="L-BFGS-B",
                     options={"ftol": 1e-14, "gtol": 1e-5, "maxiter": 2000})
    # This force bound keeps the residual energy error far below 1 meV.
    assert np.abs(energy_gradient(found.x)[1]).max() < 1e-3
    shift = found.x.reshape(-1, 3)
    shift = shift - shift.mean(axis=0)
    return found.fun, np.sqrt((shift ** 2).sum(axis=1)).max()


def band_energy(half_width, filling):
    """Energy and second moment of a partly filled semi-elliptic band."""
    def density(x):
        return 2 * np.sqrt(max(half_width ** 2 - x * x, 0)) / (
            np.pi * half_width ** 2)
    fermi = brentq(lambda top: quad(density, -half_width, top)[0] - filling,
                   -half_width, half_width)
    energy = quad(lambda x: x * density(x), -half_width, fermi)[0]
    moment = quad(lambda x: x * x * density(x), -half_width, half_width)[0]
    return energy, moment


# Model inputs: round values, roughly in the regime of copper.
cohesive, p, q = 3.5, 11.0, 2.2
temperature, expansion = 1000.0, 0.015
a, b = calibrate(cohesive, p, q)
model = (a, b, p, q)
sites, dist2 = build_cell(4)
index = {tuple(site): i for i, site in enumerate(sites)}
origin = index[(0, 0, 0)]
near = index[(1, 1, 0)]
far = index[(4, 4, 4)]

# Closed formulas.
g1 = a * (np.sqrt(12) - np.sqrt(11)) - b
g2 = a * (np.sqrt(12) - np.sqrt(10)) - 2 * b
curvature = a * (2 * np.sqrt(11) - np.sqrt(10) - np.sqrt(12))
single = 12 * g1
double = 14 * g1 + 4 * g2
band_factor = 6 * np.sqrt(12) - 10 * np.sqrt(11) + 4 * np.sqrt(10)
bound = a * band_factor - 2 * b
pair_cohesive, pair_vacancy = cohesive / 6, single / 6

# Coordination losses counted in the supercell.
keep = np.setdiff1d(np.arange(len(sites)), [origin, near])
adjacency = (dist2[np.ix_(keep, keep)] == 2).astype(float)
coordination = adjacency.sum(axis=1).astype(int)
count10, count11 = (coordination == 10).sum(), (coordination == 11).sum()
assert (count10, count11) == (4, 14)
assert (coordination == 12).sum() == len(keep) - 18

# Calibration: locate the minimum over lattice spacing by direct summation.
for shells in (1, 2, 3, 4):
    a_s, b_s = calibrate(cohesive, p, q, shells)
    minimum = minimize_scalar(
        lambda x: cell_energy(dist2, [], a_s, b_s, p, q, shells=shells,
                              stretch=x) / len(sites),
        bounds=(0.9, 1.1), method="bounded", options={"xatol": 1e-8})
    # A minimum found from energies alone fixes the spacing to about 1e-7.
    assert abs(minimum.x - 1) < 1e-5
    assert abs(minimum.fun + cohesive) < 1e-8
assert abs(a - cohesive / (np.sqrt(12) * (1 - q / p))) < 1e-12
assert abs(b - a * q / (p * np.sqrt(12))) < 1e-12

# Formation and binding energies from total energies.
assert abs(formation(dist2, [origin], *model) - single) < 1e-9
assert abs(formation(dist2, [origin, near], *model) - double) < 1e-9
assert abs(formation(dist2, [origin, far], *model) - 2 * single) < 1e-9
assert abs(binding(dist2, origin, near, *model) - bound) < 1e-9
assert abs(pair_vacancy - 4 * curvature - bound) < 1e-9
gap_calibration = (cohesive - single) / 6
gap_curvature = 4 * curvature
assert abs(pair_cohesive - binding(dist2, origin, near, *model)
           - gap_calibration - gap_curvature) < 1e-9

# Other separations, with the shared neighbours counted directly.
separations = [(1, 1, 0), (2, 0, 0), (2, 1, 1), (2, 2, 0), (3, 1, 0)]
shell_rows = []
for shell, vector in enumerate(separations, 1):
    other = index[vector]
    shared = int(((dist2[origin] == 2) & (dist2[other] == 2)).sum())
    direct = binding(dist2, origin, other, *model)
    formula = (2 * g1 if shell == 1 else 0.0) - shared * curvature
    assert abs(direct - formula) < 1e-9
    shell_rows.append((shell, shared, direct))
assert [row[1] for row in shell_rows] == [4, 4, 2, 1, 0]

# Linear pair model, summed over bonds in the same supercell.
def pair_formation(removed, bond):
    remain = np.setdiff1d(np.arange(len(sites)), removed)
    bonds = (dist2[np.ix_(remain, remain)] == 2).sum() / 2
    return -bond * bonds + 6 * bond * len(remain)


pair_single = pair_formation([origin], pair_cohesive)
pair_double = pair_formation([origin, near], pair_cohesive)
assert abs(pair_single - cohesive) < 1e-9
assert abs(2 * pair_single - pair_double - pair_cohesive) < 1e-9
fit_single = pair_formation([origin], pair_vacancy)
fit_double = pair_formation([origin, near], pair_vacancy)
assert abs(fit_single - single) < 1e-9
assert abs(2 * fit_single - fit_double - pair_vacancy) < 1e-9

# Exponent ratio at which the binding changes sign.
critical = 36 - 5 * np.sqrt(132) + 2 * np.sqrt(120)
signs = []
for ratio in (critical - 0.01, critical, critical + 0.01):
    a_r, b_r = calibrate(cohesive, p, ratio * p)
    signs.append(binding(dist2, origin, near, a_r, b_r, p, ratio * p))
assert signs[0] > 1e-3 and abs(signs[1]) < 1e-8 and signs[2] < -1e-3

# Local spectra: second moment, and fourth moment as a measure of shape.
levels, states = np.linalg.eigh(-adjacency)
moment2 = states ** 2 @ levels ** 2
moment4 = states ** 2 @ levels ** 4
assert np.allclose(moment2, coordination, atol=1e-9)
shape = moment4 / moment2 ** 2
levels0, states0 = np.linalg.eigh(-(dist2 == 2).astype(float))
shape12 = (states0[0] ** 2 @ levels0 ** 4) / (
    states0[0] ** 2 @ levels0 ** 2) ** 2
shape11 = shape[coordination == 11].mean()
shape10 = shape[coordination == 10].mean()

# Fixed band shape and filling: energy follows the root of the second moment.
energy10, second10 = band_energy(2 * np.sqrt(10), 0.8)
energy12, second12 = band_energy(2 * np.sqrt(12), 0.8)
assert abs(second10 - 10) < 1e-6 and abs(second12 - 12) < 1e-6
assert abs(energy10 / energy12 - np.sqrt(10 / 12)) < 1e-6

# Effects left out of the counting model.
range_rows = []
for shells in (2, 3, 4):
    a_s, b_s = calibrate(cohesive, p, q, shells)
    range_rows.append((
        shells, formation(dist2, [origin], a_s, b_s, p, q, shells=shells),
        binding(dist2, origin, near, a_s, b_s, p, q, shells=shells)))
expanded = binding(dist2, origin, near, *model, stretch=1 + expansion)
relaxed_rows = []
for cells in (4, 5):
    places, squares = build_cell(cells)
    lookup = {tuple(site): i for i, site in enumerate(places)}
    pair = [lookup[(0, 0, 0)], lookup[(1, 1, 0)]]
    one, move1 = relax(places, squares, cells, pair[:1], cohesive, *model)
    two, move2 = relax(places, squares, cells, pair, cohesive, *model)
    assert one < single and two < double
    assert max(move1, move2) < 0.15
    relaxed_rows.append((len(places), one, two, 2 * one - two,
                         100 * max(move1, move2)))
thermal = Boltzmann * temperature / elementary_charge

print(f"Input cohesive energy E_c = {cohesive:.3f} eV")
print(f"Input exponents p = {p:.1f}, q = {q:.1f}, q/p = {q / p:.3f}")
print(f"Band scale a = {a:.5f} eV")
print(f"Half bond repulsion b = {b:.5f} eV")
print(f"Divacancy neighbours: {count11} with Z=11, {count10} with Z=10")
print(f"One lost neighbour g_1 = {g1:.5f} eV")
print(f"Two lost neighbours g_2 = {g2:.5f} eV")
print(f"Curvature penalty per shared atom D = {curvature:.5f} eV")
print(f"Vacancy formation energy E_1 = {single:.4f} eV")
print(f"Divacancy formation energy E_2 = {double:.4f} eV")
print(f"Band factor 6r12-10r11+4r10 = {band_factor:.6f} (no unit)")
print(f"Band part of binding = {a * band_factor:.4f} eV")
print(f"Repulsive part of binding = {-2 * b:.4f} eV")
print(f"Divacancy binding energy E_b = {bound:.4f} eV")
print(f"Divacancy binding energy E_b = {1000 * bound:.1f} meV")
print(f"Pair answer fitted to E_c = {pair_cohesive:.4f} eV")
print(f"Pair answer fitted to E_1 = {pair_vacancy:.4f} eV")
print(f"E_b / pair answer fitted to E_c = {bound / pair_cohesive:.3f}")
print(f"E_b / pair answer fitted to E_1 = {bound / pair_vacancy:.3f}")
print(f"Gap from calibration (E_c-E_1)/6 = {gap_calibration:.4f} eV")
print(f"Gap from curvature 4D = {gap_curvature:.4f} eV")
for shell, shared, value in shell_rows:
    print(f"Separation shell {shell}: shared {shared}, E_b = {value:.4f} eV")
print(f"Binding vanishes at q/p = {critical:.4f}")
print(f"Shape mu4/mu2^2, bulk Z=12: {shape12:.3f}")
print(f"Shape mu4/mu2^2, mean at Z=11: {shape11:.3f}")
print(f"Shape mu4/mu2^2, mean at Z=10: {shape10:.3f}")
for shells, one, value in range_rows:
    print(f"Range {shells} shells: E_1 = {one:.4f}, E_b = {value:.4f} eV")
for atoms, one, two, value, move in relaxed_rows:
    print(f"Relaxed, {atoms} sites: E_1 = {one:.4f}, E_2 = {two:.4f} eV")
    print(f"Relaxed, {atoms} sites: E_b = {value:.4f} eV")
    print(f"Relaxed, {atoms} sites: largest shift = {move:.2f} % of d")
print(f"Lattice expansion = {100 * expansion:.1f} %: E_b = {expanded:.4f} eV")
print(f"Temperature = {temperature:.0f} K, kT = {thermal:.4f} eV")
print(f"Boltzmann factor exp(E_b/kT) = {np.exp(bound / thermal):.2f}")
print(f"Same, pair fitted to E_c = {np.exp(pair_cohesive / thermal):.0f}")
print(f"Same, pair fitted to E_1 = {np.exp(pair_vacancy / thermal):.2f}")
print("no test failed")
```

It prints:

```
Input cohesive energy E_c = 3.500 eV
Input exponents p = 11.0, q = 2.2, q/p = 0.200
Band scale a = 1.26295 eV
Half bond repulsion b = 0.07292 eV
Divacancy neighbours: 14 with Z=11, 4 with Z=10
One lost neighbour g_1 = 0.11334 eV
Two lost neighbours g_2 = 0.23536 eV
Curvature penalty per shared atom D = 0.00868 eV
Vacancy formation energy E_1 = 1.3601 eV
Divacancy formation energy E_2 = 2.5282 eV
Band factor 6r12-10r11+4r10 = 0.267472 (no unit)
Band part of binding = 0.3378 eV
Repulsive part of binding = -0.1458 eV
Divacancy binding energy E_b = 0.1920 eV
Divacancy binding energy E_b = 192.0 meV
Pair answer fitted to E_c = 0.5833 eV
Pair answer fitted to E_1 = 0.2267 eV
E_b / pair answer fitted to E_c = 0.329
E_b / pair answer fitted to E_1 = 0.847
Gap from calibration (E_c-E_1)/6 = 0.3567 eV
Gap from curvature 4D = 0.0347 eV
Separation shell 1: shared 4, E_b = 0.1920 eV
Separation shell 2: shared 4, E_b = -0.0347 eV
Separation shell 3: shared 2, E_b = -0.0174 eV
Separation shell 4: shared 1, E_b = -0.0087 eV
Separation shell 5: shared 0, E_b = -0.0000 eV
Binding vanishes at q/p = 0.4633
Shape mu4/mu2^2, bulk Z=12: 3.750
Shape mu4/mu2^2, mean at Z=11: 3.660
Shape mu4/mu2^2, mean at Z=10: 3.740
Range 2 shells: E_1 = 1.3381, E_b = 0.1621 eV
Range 3 shells: E_1 = 1.3063, E_b = 0.1353 eV
Range 4 shells: E_1 = 1.3001, E_b = 0.1312 eV
Relaxed, 256 sites: E_1 = 1.3568, E_2 = 2.5196 eV
Relaxed, 256 sites: E_b = 0.1939 eV
Relaxed, 256 sites: largest shift = 0.52 % of d
Relaxed, 500 sites: E_1 = 1.3566, E_2 = 2.5191 eV
Relaxed, 500 sites: E_b = 0.1941 eV
Relaxed, 500 sites: largest shift = 0.53 % of d
Lattice expansion = 1.5 %: E_b = 0.2032 eV
Temperature = 1000 K, kT = 0.0862 eV
Boltzmann factor exp(E_b/kT) = 9.28
Same, pair fitted to E_c = 871
Same, pair fitted to E_1 = 13.88
no test failed
```
